# Quantized pumping in the Rice-Mele chain and its switch-on corrections: a numerical check

```python
# Thouless pumping in the Rice-Mele chain, H(k,phase) = d.sigma (hbar = 1).
# Result under test: one cycle pumps the Chern number C = 1. After a smooth
# start the error is beyond all powers of the drive frequency w; after a
# sudden start the long-run charge per cycle is C + w*L + w^2*D, and L = 0
# if H(-k) = H(k)*.
# d = (t1 + t2 cos k, t2 sin k, DELTA0 sin(phase) + m sin k),
# t1 = J + DIMER cos(phase), t2 = J - DIMER cos(phase); gap = 2|d|.
# m is zero except where the relation H(-k) = H(k)* is broken on purpose.
# Energies in eV, times in hbar/eV, k in units of 1/cell length.
# The drive is piecewise constant, with nearly the same time step at every w.
# This shifts the computed long-run error/w^2 and the average excited weight
# by 0.3 to 0.4 percent, and the last printed digits of the charges after a
# sudden start. Extrapolating in w does not remove the shift.
import numpy as np
from scipy import constants as const

J, DIMER, DELTA0, CELL = 1.0, 0.5, 1.0, 5.0
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)


def d_vector(k, phase, m=0.0):
    t1, t2 = J + DIMER * np.cos(phase), J - DIMER * np.cos(phase)
    return np.stack([t1 + t2 * np.cos(k), t2 * np.sin(k),
                     DELTA0 * np.sin(phase) + m * np.sin(k)], axis=-1)


def gap(k, phase, m=0.0):
    return 2 * np.linalg.norm(d_vector(k, phase, m), axis=-1)


def unit(k, phase, m=0.0):
    d = d_vector(k, phase, m)
    return d / np.linalg.norm(d, axis=-1, keepdims=True)


def matrix(vec):
    return np.einsum('...i,iab->...ab', vec, PAULI)


def vector(mat):
    return np.einsum('iab,kba->ki', PAULI, mat).real / 2


def dagger(mat):
    return np.conj(np.swapaxes(mat, -1, -2))


def brillouin(n):
    return 2 * np.pi * np.arange(n) / n


def ground_state(k, phase, m=0.0):
    return np.linalg.eigh(matrix(d_vector(k, phase, m)))[1][..., 0]


def evolve(k, phases, dt, m=0.0):
    """Propagator and time-integrated current for piecewise constant H."""
    U = np.tile(np.eye(2, dtype=complex), (len(k), 1, 1))
    charge = np.zeros_like(U)
    for phase in phases:
        d = d_vector(k, phase, m)
        size = np.linalg.norm(d, axis=1, keepdims=True)
        n = d / size
        t2 = J - DIMER * np.cos(phase)
        slope = np.stack([-t2 * np.sin(k), t2 * np.cos(k), m * np.cos(k)], 1)
        along = np.sum(slope * n, axis=1, keepdims=True) * n
        # exact average of the precessing current within the step
        current = along + (slope - along) * np.sinc(size * dt / np.pi)
        angle = size[:, :, None] * dt / 2
        half = np.cos(angle) * np.eye(2) - 1j * np.sin(angle) * matrix(n)
        middle = half @ U
        charge += dt * (dagger(middle) @ matrix(current) @ middle)
        U = half @ middle
    return U, charge


def cycle_grid(w, start=0.0):
    steps = int(round(100 / w))
    phases = start + 2 * np.pi * (np.arange(steps) + 0.5) / steps
    return phases, 2 * np.pi / w / steps


def smooth_start(k, w):
    """Speed rises from 0 to w with all derivatives continuous."""
    steps = 2 * int(round(100 / w))
    x = (np.arange(steps) + 0.5) / steps
    rise, fall = np.exp(-1 / x), np.exp(-1 / (1 - x))
    speed = rise / (rise + fall)
    phases = 4 * np.pi / steps * (np.cumsum(speed) - speed / 2)
    U, _ = evolve(k, phases, 4 * np.pi / w / steps)
    return np.einsum('kab,kb->ka', U, ground_state(k, 0.0))


def count(U, charge, psi, cycles):
    total, history = 0.0, []
    for _ in range(cycles):
        total += np.mean(np.einsum('ka,kab,kb->k', psi.conj(), charge, psi).real)
        history.append(total)
        psi = np.einsum('kab,kb->ka', U, psi)
    return np.array(history)


def long_run(k, U, charge, start=0.0, m=0.0):
    """Infinite-time mean per cycle from the eigenstates of the propagator."""
    axis = vector(0.5j * (U - dagger(U)))
    axis /= np.linalg.norm(axis, axis=1, keepdims=True)
    spin = -unit(k, start, m)
    return np.mean(np.sum(spin * axis, 1) * np.sum(vector(charge) * axis, 1))


def triple(a, b, c):
    return np.sum(a * np.cross(b, c), axis=-1)


def perturbation(k, start=0.0, m=0.0):
    """Weights p2, p3, drift coefficients L, D, and the torus degree."""
    h = 1e-3
    n0, plus, minus = (unit(k, start + s, m) for s in (0, h, -h))
    first, second = (plus - minus) / (2 * h), (plus - 2 * n0 + minus) / h**2
    E0 = gap(k, start, m)
    p2 = np.sum(first**2, axis=1) / (4 * E0**2)
    p3 = triple(n0, first, second) / (2 * E0**3)
    K, P = np.meshgrid(k, brillouin(200), indexing='ij')
    slope = 2 * np.pi * np.mean((gap(K + h, P, m) - gap(K - h, P, m))
                                / (2 * h), axis=1)
    n_phase = (unit(K, P + h, m) - unit(K, P - h, m)) / (2 * h)
    n_k = (unit(K + h, P, m) - unit(K - h, P, m)) / (2 * h)
    curvature = 2 * np.pi * np.mean(triple(unit(K, P, m), n_phase, n_k), axis=1)
    L = np.mean(p2 * slope)
    D = np.mean(p3 * slope - p2 * curvature)
    return p2, p3, L, D, np.mean(curvature) / 2


# Chern number from gauge-invariant products of links around each plaquette,
# against the degree integral
P, K = np.meshgrid(brillouin(40), brillouin(40), indexing='ij')
u = ground_state(K, P)
link_p = np.sum(u.conj() * np.roll(u, -1, 0), axis=-1)
link_k = np.sum(u.conj() * np.roll(u, -1, 1), axis=-1)
flux = np.angle(link_p * np.roll(link_k, -1, 0)
                * np.conj(np.roll(link_p, -1, 1)) * np.conj(link_k))
chern = -np.sum(flux) / (2 * np.pi)
k_small = brillouin(400)
_, _, L, D, degree = perturbation(k_small)
assert abs(chern - 1) < 1e-9 and abs(degree - chern) < 1e-4
assert abs(L) < 1e-8

# Fast drive: bond current against particle counting in an open chain,
# and against the change of the Zak phase
w_fast = 0.6
phases, dt = cycle_grid(w_fast)
k = brillouin(2000)
U, charge = evolve(k, phases, dt)
psi0 = ground_state(k, 0.0)
q_fast = count(U, charge, psi0, 1)[0]


def zak(psi):
    links = np.sum(psi.conj() * np.roll(psi, -1, 0), axis=1)
    return -np.sum(np.angle(links))


zak_change = (zak(np.einsum('kab,kb->ka', U, psi0)) - zak(psi0)) / (2 * np.pi)
zak_error = (q_fast - zak_change + 0.5) % 1 - 0.5
assert abs(zak_error) < 1e-4

cells = 60


def chain(phase):
    hops = np.full(2 * cells - 1, J + DIMER * np.cos(phase))
    hops[1::2] = J - DIMER * np.cos(phase)
    site = DELTA0 * np.sin(phase) * (-1.0)**np.arange(2 * cells)
    return np.diag(site) + np.diag(hops, 1) + np.diag(hops, -1)


orbitals = np.linalg.eigh(chain(0.0))[1][:, :cells].astype(complex)
right_before = np.sum(abs(orbitals[cells:])**2)
for phase in phases:
    e, v = np.linalg.eigh(chain(phase))
    orbitals = v @ (np.exp(-1j * e * dt)[:, None] * (v.T @ orbitals))
q_chain = np.sum(abs(orbitals[cells:])**2) - right_before
assert abs(q_chain - q_fast) < 1e-6

# The same cycle after a sudden and after a smooth start
w, cycles = 0.2, 20
k = brillouin(1200)
U, charge = evolve(k, *cycle_grid(w))
sudden = count(U, charge, ground_state(k, 0.0), cycles)
psi_smooth = smooth_start(k, w)
smooth = count(U, charge, psi_smooth, cycles)
numbers = np.arange(1, cycles + 1)
smooth_worst = np.max(abs(smooth - numbers))
assert smooth_worst < 1e-5
assert smooth_worst < 0.01 * np.max(abs(sudden - numbers))

U4, charge4 = evolve(k, *cycle_grid(2 * w))
smooth4 = count(U4, charge4, smooth_start(k, 2 * w), cycles)
smooth_worst4 = np.max(abs(smooth4 - numbers))
assert smooth_worst4 > 2**4 * smooth_worst  # falls faster than w^4

# Excited weight that remains in the smoothly prepared state
p2, p3, _, _, _ = perturbation(k)
weight = 1 - abs(np.sum(ground_state(k, 0.0).conj() * psi_smooth, axis=1))**2
error2 = np.max(abs(weight - w**2 * p2))
error3 = np.max(abs(weight - w**2 * p2 - w**3 * p3))
assert error3 < 0.05 * np.max(weight) and error3 < 0.5 * error2

# Drift after a sudden start: long-run mean against w^2 D
mean_02 = long_run(k, U, charge)
U1, charge1 = evolve(k_small, *cycle_grid(w / 2))
mean_01 = long_run(k_small, U1, charge1)
ratio_02, ratio_01 = (mean_02 - 1) / w**2, (mean_01 - 1) / (w / 2)**2
extrapolated = (4 * ratio_01 - ratio_02) / 3
assert abs(extrapolated / D - 1) < 0.03

# Transient around the drift stays within its leading-order bound
h = 1e-3
n_phase = np.linalg.norm(unit(k, h) - unit(k, -h), axis=1) / (2 * h)
n_k = np.linalg.norm(unit(k + h, 0.0) - unit(k - h, 0.0), axis=1) / (2 * h)
bound = w * np.mean(n_phase * n_k / gap(k, 0.0))
transient = np.max(abs(sudden - numbers * mean_02))
assert transient < bound

# Breaking H(-k) = H(k)* allows an error linear in w. It appears for the
# starting phase used here, but L stays zero for a start at phase 0.
m, start, w_b = 0.3, np.pi / 4, 0.1
_, _, L_even, _, _ = perturbation(k_small, start)
_, _, L_b, D_b, degree_b = perturbation(k_small, start, m)
Ub, charge_b = evolve(k_small, *cycle_grid(w_b, start), m)
mean_b = long_run(k_small, Ub, charge_b, start, m)
predicted_b = w_b * L_b + w_b**2 * D_b
assert abs(degree_b - 1) < 1e-4 and abs(L_even) < 1e-8
assert abs(mean_b - 1 - predicted_b) < 0.1 * abs(w_b * L_b)

period = const.h / (w * const.e) * 1e15
print(f"mean hopping J = {J:.1f} eV, dimerization = {DIMER:.1f} eV")
print(f"staggered potential amplitude = {DELTA0:.1f} eV, cell = {CELL:.1f} angstrom")
print(f"smallest gap in the cycle = {np.min(gap(K, P)):.4f} eV")
print(f"Chern number from links = {chern:.6f}")
print(f"Chern number from degree integral = {degree:.6f}")
print(f"fast drive, hbar*omega = {w_fast:.1f} eV, sudden start, one stepwise cycle:")
print(f"  charge from bond current = {q_fast:.7f} electrons")
print(f"  charge counted in open chain of {cells} cells = {q_chain:.7f} electrons")
print(f"  charge minus Zak-phase change in full turns, modulo 1 = {zak_error:.1e}")
print(f"main drive: hbar*omega = {w:.1f} eV, period = {period:.2f} fs")
print(f"sudden start, charge after 1 cycle = {sudden[0]:.6f} electrons")
print(f"sudden start, charge after {cycles} cycles = {sudden[-1]:.6f} electrons")
print(f"smooth start, charge after 1 cycle = {smooth[0]:.9f} electrons")
print(f"smooth start, charge after {cycles} cycles = {smooth[-1]:.9f} electrons")
print(f"smooth start, largest error in {cycles} cycles = {smooth_worst:.1e} electrons")
print(f"same at hbar*omega = {2*w:.1f} eV = {smooth_worst4:.1e} electrons")
print(f"excited weight after smooth start, k average = {np.mean(weight):.4e}")
print(f"  second-order formula, k average = {w**2*np.mean(p2):.4e}")
print(f"  largest error over k, second order = {error2:.1e}")
print(f"  largest error over k, third order included = {error3:.1e}")
print(f"drift coefficient D = {D:.5f} eV^-2")
print(f"long-run error/omega^2 at {w:.1f} eV = {ratio_02:.5f} eV^-2")
print(f"long-run error/omega^2 at {w/2:.1f} eV = {ratio_01:.5f} eV^-2")
print(f"  extrapolated to zero frequency at fixed time step = {extrapolated:.5f} eV^-2")
print(f"sudden start, long-run charge per cycle = {mean_02:.6f} electrons")
print(f"largest transient in {cycles} cycles = {transient:.5f} electrons")
print(f"leading-order bound on transient = {bound:.5f} electrons")
print(f"displacement per cycle, sudden start, long run = {CELL*mean_02:.5f} angstrom")
print(f"displacement per cycle, smooth start = {CELL*smooth[-1]/cycles:.5f} angstrom")
print(f"broken relation: m = {m:.1f} eV, starting phase = {start/np.pi:.2f} pi")
print(f"  hbar*omega = {w_b:.1f} eV, linear coefficient L = {L_b:.5f} eV^-1")
print(f"  quadratic coefficient D = {D_b:.5f} eV^-2")
print(f"  predicted long-run error = {predicted_b:.6f} electrons per cycle")
print(f"  computed long-run error = {mean_b-1:.6f} electrons per cycle")
print("all tests passed")
```

It prints:

```
mean hopping J = 1.0 eV, dimerization = 0.5 eV
staggered potential amplitude = 1.0 eV, cell = 5.0 angstrom
smallest gap in the cycle = 2.0000 eV
Chern number from links = 1.000000
Chern number from degree integral = 1.000000
fast drive, hbar*omega = 0.6 eV, sudden start, one stepwise cycle:
  charge from bond current = 0.9816889 electrons
  charge counted in open chain of 60 cells = 0.9816889 electrons
  charge minus Zak-phase change in full turns, modulo 1 = -4.2e-06
main drive: hbar*omega = 0.2 eV, period = 20.68 fs
sudden start, charge after 1 cycle = 0.997564 electrons
sudden start, charge after 20 cycles = 19.966395 electrons
smooth start, charge after 1 cycle = 1.000000001 electrons
smooth start, charge after 20 cycles = 19.999999998 electrons
smooth start, largest error in 20 cycles = 1.9e-09 electrons
same at hbar*omega = 0.4 eV = 2.2e-05 electrons
excited weight after smooth start, k average = 7.8049e-04
  second-order formula, k average = 7.8125e-04
  largest error over k, second order = 1.5e-04
  largest error over k, third order included = 2.5e-05
drift coefficient D = -0.04226 eV^-2
long-run error/omega^2 at 0.2 eV = -0.04200 eV^-2
long-run error/omega^2 at 0.1 eV = -0.04209 eV^-2
  extrapolated to zero frequency at fixed time step = -0.04212 eV^-2
sudden start, long-run charge per cycle = 0.998320 electrons
largest transient in 20 cycles = 0.00076 electrons
leading-order bound on transient = 0.01261 electrons
displacement per cycle, sudden start, long run = 4.99160 angstrom
displacement per cycle, smooth start = 5.00000 angstrom
broken relation: m = 0.3 eV, starting phase = 0.25 pi
  hbar*omega = 0.1 eV, linear coefficient L = 0.02217 eV^-1
  quadratic coefficient D = -0.03954 eV^-2
  predicted long-run error = 0.001821 electrons per cycle
  computed long-run error = 0.001813 electrons per cycle
all tests passed
```
